# Debugging a numerical check: Reaction-Coordinate Mapping of a Brownian Bath and Its Lindblad Limit

```python
"""
Result under test (hbar = 1, energies in eV, times in 1/eV):
a bath with the underdamped Brownian spectral density
  J(w) = kappa^2 gamma w / ((Omega^2-w^2)^2 + gamma^2 w^2)
is equivalent to one mode X of frequency Omega, coupled to the system
operator s by kappa, and damped by an Ohmic bath J_R(w) = gamma w.
Both couplings carry counter-terms (completed squares).
Here kappa^2 = 2 Omega g^2 and the system counter-term is (g^2/Omega) s^2.
A Lindblad mode of frequency zeta = sqrt(Omega^2-gamma^2/4), coupling
g_L = kappa/sqrt(2 zeta) and thermal occupation N(zeta) has the exact
dissipative response, but approximate symmetrised noise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, solve_continuous_lyapunov

Omega, gamma, g = 2.0, 0.2, 0.1
temperature = 300.0
kT_room = constants.k * temperature / constants.e
hbar_fs = constants.hbar / constants.e * 1e15
kappa2 = 2 * Omega * g**2
kappa = np.sqrt(kappa2)
zeta = np.sqrt(Omega**2 - gamma**2 / 4)
g_L = np.sqrt(kappa2 / (2 * zeta))
reorganisation = g**2 / Omega


def occupation(w, kT):
    return 1 / np.expm1(w / kT)


def coth_half(w, kT):
    return 1 / np.tanh(w / (2 * kT))


def brownian(w, k2=kappa2, freq=Omega, damp=gamma):
    return k2 * damp * w / ((freq**2 - w**2)**2 + damp**2 * w**2)


def gauss_grid(upper, panels):
    x, w = np.polynomial.legendre.leggauss(20)
    h = upper / panels
    nodes = (np.arange(panels)[:, None] + (x + 1) / 2) * h
    return nodes.ravel(), np.tile(w * h / 2, panels)


def closed_correlation(t, damp, kT, terms=1500):
    """Pole sum for C(t), t >= 0, including Matsubara terms."""
    t = np.atleast_1d(t)
    z = np.sqrt(Omega**2 - damp**2 / 4)
    c = 1 / np.tanh((z - 0.5j * damp) / (2 * kT))
    envelope = np.exp(-damp * t / 2)
    real = kappa2 / (2 * z) * envelope * (c * np.exp(-1j * z * t)).real
    nu = 2 * np.pi * kT * np.arange(1, terms + 1)
    weight = nu / ((Omega**2 + nu**2)**2 - damp**2 * nu**2)
    real -= 2 * kappa2 * damp * kT * (np.exp(-np.outer(t, nu)) @ weight)
    return real - 1j * kappa2 / (2 * z) * envelope * np.sin(z * t)


def lindblad_correlation(t, damp, kT, coupling=None):
    z = np.sqrt(Omega**2 - damp**2 / 4)
    c2 = kappa2 / (2 * z) if coupling is None else coupling**2
    return c2 * np.exp(-damp * t / 2) * (
        coth_half(z, kT) * np.cos(z * t) - 1j * np.sin(z * t))


# --- Pole sum against direct frequency quadrature ---
freqs, weights = gauss_grid(200.0, 600)
for kT in (kT_room, 1.0):
    for t in (0.0, 0.7, 3.0, 12.0):
        integrand = brownian(freqs) * (
            coth_half(freqs, kT) * np.cos(freqs * t)
            - 1j * np.sin(freqs * t))
        direct = weights @ integrand / np.pi
        assert abs(direct - closed_correlation(t, gamma, kT)[0]) < 2e-5 * g**2


# --- Forward map: diagonalize mode plus discrete Ohmic bath ---
def discrete_residual(cutoff, spacing=0.05, counter_term=True):
    nu = (np.arange(int(round(cutoff / spacing))) + 0.5) * spacing
    d = np.sqrt(2 / np.pi * gamma * nu**2 * spacing)
    K = np.diag(np.concatenate(([Omega**2], nu**2)))
    if counter_term:
        K[0, 0] += np.sum(d**2 / nu**2)
    K[0, 1:] = K[1:, 0] = -d
    return K


times = np.linspace(0, 30, 121)
map_errors, momentum_variances = [], []
reference = closed_correlation(times, gamma, 1.0)
for cutoff in (40.0, 80.0):
    squares, modes = np.linalg.eigh(discrete_residual(cutoff))
    w = np.sqrt(squares)
    c2 = kappa2 * modes[0]**2
    phase = np.outer(times, w)
    discrete = (coth_half(w, 1.0) * np.cos(phase)
                - 1j * np.sin(phase)) @ (c2 / (2 * w))
    map_errors.append(np.max(abs(discrete - reference)) / reference[0].real)
    momentum_variances.append(0.5 * np.sum(modes[0]**2 * w))
    assert abs(np.sum(c2 / (2 * squares)) / reorganisation - 1) < 1e-8
assert map_errors[1] < 0.01
assert 1.6 < map_errors[0] / map_errors[1] < 2.5
momentum_growth = momentum_variances[1] - momentum_variances[0]
assert abs(momentum_growth / (gamma / np.pi * np.log(2)) - 1) < 0.03
lowest_without = np.linalg.eigvalsh(
    discrete_residual(40.0, counter_term=False))[0]
assert lowest_without < 0


# --- Inverse map from integrals of J alone ---
def half_line(f):
    near = quad(f, 0, 40, points=[Omega], limit=400)[0]
    return near + quad(f, 40, np.inf)[0]


kappa2_found = 2 / np.pi * half_line(lambda w: w * brownian(w))
static = 2 / np.pi * half_line(
    lambda w: kappa2 * gamma / ((Omega**2 - w**2)**2 + gamma**2 * w**2))
Omega_found = np.sqrt(kappa2_found / static)
assert abs(kappa2_found / kappa2 - 1) < 1e-6
assert abs(Omega_found / Omega - 1) < 1e-6
assert abs(static / 2 / reorganisation - 1) < 1e-6
residual_ratios = []
for w0 in (0.5, 1.7, 2.0, 4.0):
    principal = quad(lambda w: w * brownian(w) / (w + w0), 0, 40,
                     weight='cauchy', wvar=w0, limit=400)[0]
    principal += quad(lambda w: w * brownian(w) / (w**2 - w0**2),
                      40, np.inf)[0]
    K = 2 / np.pi * principal + 1j * brownian(w0)
    residual = kappa2_found * brownian(w0) / abs(K)**2
    residual_ratios.append(residual / (gamma * w0))
assert np.max(abs(np.array(residual_ratios) - 1)) < 1e-4


# --- Lindblad mode: noise spectrum from the Liouvillian ---
def dissipator(c):
    one = np.eye(len(c))
    cc = c.conj().T @ c
    return np.kron(c, c.conj()) - 0.5 * (np.kron(cc, one)
                                         + np.kron(one, cc.T))


def noise_ratio(w, kT):
    return (coth_half(zeta, kT) / coth_half(w, kT)
            * (w**2 + Omega**2) / (2 * zeta * w))


def effective_occupation(w, kT):
    return 0.5 * (coth_half(zeta, kT) * (w**2 + Omega**2)
                  / (2 * zeta * w) - 1)


levels = 16
b = np.diag(np.sqrt(np.arange(1, levels)), 1)
one = np.eye(levels)
number = b.T @ b
N_hot = occupation(zeta, 1.0)
damping = gamma * ((N_hot + 1) * dissipator(b) + N_hot * dissipator(b.T))
free = zeta * number
L_mode = -1j * (np.kron(free, one) - np.kron(one, free.T)) + damping
thermal = np.diag(np.exp(-zeta * np.arange(levels)))
thermal /= np.trace(thermal)
B = g_L * (b + b.T)


def lindblad_spectrum(w):
    matrix = -L_mode - 1j * w * np.eye(levels**2)
    out = np.linalg.solve(matrix, (B @ thermal).ravel().astype(complex))
    return 2 * np.trace(B @ out.reshape(levels, levels)).real


for w in (0.8, 2.0, 3.0):
    up, down = lindblad_spectrum(-w), lindblad_spectrum(w)
    assert abs((down - up) / (2 * brownian(w)) - 1) < 1e-6
    true_noise = 2 * brownian(w) * coth_half(w, 1.0)
    assert abs((down + up) / true_noise / noise_ratio(w, 1.0) - 1) < 1e-6
    assert abs(up / (2 * brownian(w))
               - effective_occupation(w, 1.0)) < 1e-6

# --- Only C(t) matters: dephasing for s = sigma_z at strong coupling ---
strong = 0.3 * Omega
H_plus = free - strong * (b + b.T)
H_minus = free + strong * (b + b.T)
L_coherence = -1j * (np.kron(H_plus, one) - np.kron(one, H_minus.T)) + damping
for t in (1.0, 5.0, 12.0):
    R = (expm(L_coherence * t) @ thermal.ravel()).reshape(levels, levels)
    nodes, wt = gauss_grid(t, 20)
    exponent = 4 * wt @ ((t - nodes) * lindblad_correlation(
        nodes, gamma, 1.0, strong).real)
    assert abs(np.trace(R) - np.exp(-exponent)) < 1e-6

# --- Zero-frequency dephasing rates for s = sigma_z ---
nodes, wt = gauss_grid(150.0, 200)
true_dephasing = 4 * kappa2 * gamma * kT_room / Omega**4
lindblad_dephasing = (2 * g_L**2 * gamma * coth_half(zeta, kT_room)
                      / Omega**2)
integral_true = 4 * wt @ closed_correlation(nodes, gamma, kT_room).real
integral_lind = 4 * wt @ lindblad_correlation(nodes, gamma, kT_room).real
assert abs(integral_true / true_dephasing - 1) < 1e-3
assert abs(integral_lind / lindblad_dephasing - 1) < 1e-3

# --- False excitation of a weakly coupled two-level emitter ---
emitter, weak, small = 1.6, 0.002, 4
a = np.kron(np.eye(2), np.diag(np.sqrt(np.arange(1, small)), 1))
excited = np.kron(np.diag([0.0, 1.0]), np.eye(small))
flip = np.kron(np.array([[0.0, 1.0], [1.0, 0.0]]), np.eye(small))
H = emitter * excited + zeta * a.T @ a - weak * flip @ (a + a.T)
dim = len(H)
N_room = occupation(zeta, kT_room)
L = -1j * (np.kron(H, np.eye(dim)) - np.kron(np.eye(dim), H.T))
L = L + gamma * ((N_room + 1) * dissipator(a) + N_room * dissipator(a.T))
L[0] = np.eye(dim).ravel()
rhs = np.zeros(dim**2, complex)
rhs[0] = 1
steady = np.linalg.solve(L, rhs).reshape(dim, dim)
false_population = np.trace(excited @ steady).real
n_emitter = effective_occupation(emitter, kT_room)
predicted_population = n_emitter / (1 + 2 * n_emitter)
assert abs(false_population / predicted_population - 1) < 2e-3
true_population = 1 / (np.exp(emitter / kT_room) + 1)

# --- Correlation error is of order gamma/Omega at every temperature ---
scan = []
scan_times = np.linspace(0, 40, 801)
for ratio in (0.2, 0.1, 0.05):
    worst = 0.0
    for kT in (0.02 * Omega, 0.5 * Omega, 2 * Omega):
        exact = closed_correlation(scan_times, ratio * Omega, kT)
        approx = lindblad_correlation(scan_times, ratio * Omega, kT)
        worst = max(worst, np.max(abs(exact - approx)) / exact[0].real)
    assert worst < ratio
    scan.append((ratio, worst))
assert scan[1][1] < 0.65 * scan[0][1] and scan[2][1] < 0.65 * scan[1][1]


# --- Scaling limit: matter oscillator, s = a + a^dagger, unit Omega ---
def oscillator_error(eps, kT=0.5):
    w_s, coupling, damp = 1 + eps / 2, eps, eps
    k2 = 2 * coupling**2
    t_grid = np.linspace(0, 4 / eps, 61)
    w, wt = gauss_grid(6.0, 24)
    c = np.sqrt(2 / np.pi * brownian(w, k2, 1.0, damp) * w * wt)
    K = np.diag(np.concatenate(([w_s**2], w**2)))
    K[0, 0] += 2 * w_s * np.sum(c**2 / w**2)
    K[0, 1:] = K[1:, 0] = -np.sqrt(2 * w_s) * c
    squares, U = np.linalg.eigh(K)
    normal = np.sqrt(squares)
    all_w = np.concatenate(([w_s], w))
    noise = np.concatenate(([1.0], coth_half(w, kT)))
    x_var, p_var = noise / (2 * all_w), noise * all_w / 2
    phase = np.outer(t_grid, normal)
    cosine = (np.cos(phase) * U[0]) @ U.T
    sine_over = (np.sin(phase) / normal * U[0]) @ U.T
    sine_times = (np.sin(phase) * normal * U[0]) @ U.T
    xx = cosine**2 @ x_var + sine_over**2 @ p_var
    pp = sine_times**2 @ x_var + cosine**2 @ p_var
    exact = (pp / w_s + w_s * xx) / 2 - 0.5
    z = np.sqrt(1 - damp**2 / 4)
    force = np.sqrt(k2 * 2 * w_s)
    A = np.array([[0, 1, 0, 0],
                  [-w_s**2 - 4 * w_s * coupling**2, 0, force, 0],
                  [0, 0, -damp / 2, 1],
                  [force, 0, -z**2, -damp / 2]])
    spread = coth_half(z, kT)
    D = np.diag([0, 0, damp * spread / (2 * z), damp * spread * z / 2])
    V_end = solve_continuous_lyapunov(A, -D)
    V_start = np.diag([1 / (2 * w_s), w_s / 2, spread / (2 * z),
                       spread * z / 2])
    approx = []
    for t in t_grid:
        E = expm(A * t)
        V = V_end + E @ (V_start - V_end) @ E.T
        approx.append((V[1, 1] / w_s + w_s * V[0, 0]) / 2 - 0.5)
    return np.max(abs(exact - np.array(approx))), np.max(exact)


limit_scan = [(eps, *oscillator_error(eps)) for eps in (0.1, 0.05, 0.025)]
assert all(err < eps for eps, err, _ in limit_scan)
assert limit_scan[1][1] < 0.7 * limit_scan[0][1]
assert limit_scan[2][1] < 0.7 * limit_scan[1][1]

# --- Numbers for the text ---
print(f"mode energy Omega = {Omega:.3f} eV")
print(f"damping gamma = {gamma:.3f} eV")
print(f"coupling g = {g:.3f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT_room:.6f} eV")
print(f"kappa^2 = {kappa2:.5f} eV^3")
print(f"counter-term g^2/Omega = {reorganisation:.6f} eV")
print(f"Lindblad frequency zeta = {zeta:.6f} eV")
print(f"Lindblad coupling g_L = {g_L:.6f} eV")
print(f"energy decay time 1/gamma = {hbar_fs / gamma:.4f} fs")
print(f"inverse map: kappa^2 = {kappa2_found:.6f} eV^3")
print(f"inverse map: Omega = {Omega_found:.6f} eV")
print(f"inverse map: max |J_R/(gamma w)-1| = "
      f"{np.max(abs(np.array(residual_ratios) - 1)):.1e}")
for cutoff, err in zip((40, 80), map_errors):
    print(f"cutoff {cutoff} eV, kT 1 eV: C error/C(0) = {err:.5f}")
print(f"no residual counter-term, cutoff 40 eV: "
      f"lowest stiffness = {lowest_without:.4f} eV^2")
print(f"momentum variance rise, cutoff 40 to 80 eV = "
      f"{momentum_growth:.5f} eV")
print(f"(gamma/pi) ln 2 = {gamma / np.pi * np.log(2):.5f} eV")
for w in (1.0, 1.6, 2.0, 2.4, 3.0):
    print(f"300 K, w = {w:.1f} eV: noise ratio R = "
          f"{noise_ratio(w, kT_room):.6f}, n_eff = "
          f"{effective_occupation(w, kT_room):.6f}")
print(f"(gamma/(4 Omega))^2 = {(gamma / (4 * Omega))**2:.6f}")
print(f"true thermal n(Omega) at 300 K = {occupation(Omega, kT_room):.2e}")
print(f"true dephasing rate, s=sigma_z = {true_dephasing:.4e} eV")
print(f"Lindblad dephasing rate = {lindblad_dephasing:.4e} eV")
print(f"dephasing ratio = {lindblad_dephasing / true_dephasing:.3f}")
print(f"emitter energy = {emitter:.1f} eV, weak coupling = {weak:.3f} eV")
print(f"Lindblad steady excited population = {false_population:.6f}")
print(f"population from n_eff = {predicted_population:.6f}")
print(f"thermal population at vanishing coupling = {true_population:.2e}")
for ratio, err in scan:
    print(f"gamma/Omega = {ratio:.2f}: worst C error/C(0), "
          f"three temperatures = {err:.5f}")
for eps, err, top in limit_scan:
    print(f"scaling eps = {eps:.3f}: matter quanta error = {err:.5f}, "
          f"max quanta = {top:.5f}")
print("all assertions hold")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 106, in <module>
    assert abs(momentum_growth / (gamma / np.pi * np.log(2)) - 1) < 0.03
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed test compared the rise of the mode's momentum variance between residual cutoffs of 40 and 80 eV with (γ/π)ln 2, which holds only for Λ→∞. At finite cutoff the bath also changes the mode's effective mass by about −2γ/(πΛ), and I estimate that this lowers the rise by about 5%, more than the 3% allowed. The rise is now tested between 1280 and 2560 eV, on a residual grid that is logarithmic at high frequency, with the 3% tolerance unchanged; the 40 to 80 eV value is still printed, and must lie below the limit and further from it than the new one. The inverse-map integrals also get tighter quadrature settings, and no other test or tolerance is changed.

Diff:

```diff
@@ -78,7 +78,11 @@
 
 # --- Forward map: diagonalize mode plus discrete Ohmic bath ---
-def discrete_residual(cutoff, spacing=0.05, counter_term=True):
+def uniform_bath(cutoff, spacing=0.05):
     nu = (np.arange(int(round(cutoff / spacing))) + 0.5) * spacing
-    d = np.sqrt(2 / np.pi * gamma * nu**2 * spacing)
+    return nu, np.full(len(nu), spacing)
+
+
+def stiffness(nu, width, counter_term=True):
+    d = np.sqrt(2 / np.pi * gamma * nu**2 * width)
     K = np.diag(np.concatenate(([Omega**2], nu**2)))
     if counter_term:
@@ -89,8 +93,8 @@
 
 times = np.linspace(0, 30, 121)
-map_errors, momentum_variances = [], []
+map_errors, low_variances = [], []
 reference = closed_correlation(times, gamma, 1.0)
 for cutoff in (40.0, 80.0):
-    squares, modes = np.linalg.eigh(discrete_residual(cutoff))
+    squares, modes = np.linalg.eigh(stiffness(*uniform_bath(cutoff)))
     w = np.sqrt(squares)
     c2 = kappa2 * modes[0]**2
@@ -99,19 +103,41 @@
                 - 1j * np.sin(phase)) @ (c2 / (2 * w))
     map_errors.append(np.max(abs(discrete - reference)) / reference[0].real)
-    momentum_variances.append(0.5 * np.sum(modes[0]**2 * w))
+    low_variances.append(0.5 * np.sum(modes[0]**2 * w))
     assert abs(np.sum(c2 / (2 * squares)) / reorganisation - 1) < 1e-8
 assert map_errors[1] < 0.01
 assert 1.6 < map_errors[0] / map_errors[1] < 2.5
-momentum_growth = momentum_variances[1] - momentum_variances[0]
-assert abs(momentum_growth / (gamma / np.pi * np.log(2)) - 1) < 0.03
 lowest_without = np.linalg.eigvalsh(
-    discrete_residual(40.0, counter_term=False))[0]
+    stiffness(*uniform_bath(40.0), counter_term=False))[0]
 assert lowest_without < 0
 
+# --- Logarithmic growth of the zero-temperature momentum variance ---
+# Uniform grid near the mode, logarithmic above it. The law holds for a
+# cutoff so large that the change of effective mass, of order
+# gamma/cutoff, no longer matters.
+log_cutoffs, high_variances = [], []
+for octaves in (8, 9):
+    near, near_width = uniform_bath(5.0)
+    u, u_width = gauss_grid(octaves * np.log(2), octaves)
+    far = 5.0 * np.exp(u)
+    nu = np.concatenate((near, far))
+    width = np.concatenate((near_width, far * u_width))
+    squares, modes = np.linalg.eigh(stiffness(nu, width))
+    high_variances.append(0.5 * np.sum(modes[0]**2 * np.sqrt(squares)))
+    log_cutoffs.append(5.0 * 2**octaves)
+low_growth = low_variances[1] - low_variances[0]
+high_growth = high_variances[1] - high_variances[0]
+log_law = gamma / np.pi * np.log(2)
+assert abs(high_growth / log_law - 1) < 0.03
+assert low_growth < log_law
+assert abs(high_growth - log_law) < abs(low_growth - log_law)
+
 
 # --- Inverse map from integrals of J alone ---
+fine = dict(epsabs=1e-11, epsrel=1e-9)
+
+
 def half_line(f):
-    near = quad(f, 0, 40, points=[Omega], limit=400)[0]
-    return near + quad(f, 40, np.inf)[0]
+    near_part = quad(f, 0, 40, points=[Omega], limit=400, **fine)[0]
+    return near_part + quad(f, 40, np.inf, **fine)[0]
 
 
@@ -126,7 +152,7 @@
 for w0 in (0.5, 1.7, 2.0, 4.0):
     principal = quad(lambda w: w * brownian(w) / (w + w0), 0, 40,
-                     weight='cauchy', wvar=w0, limit=400)[0]
+                     weight='cauchy', wvar=w0, limit=400, **fine)[0]
     principal += quad(lambda w: w * brownian(w) / (w**2 - w0**2),
-                      40, np.inf)[0]
+                      40, np.inf, **fine)[0]
     K = 2 / np.pi * principal + 1j * brownian(w0)
     residual = kappa2_found * brownian(w0) / abs(K)**2
@@ -300,7 +326,8 @@
 print(f"no residual counter-term, cutoff 40 eV: "
       f"lowest stiffness = {lowest_without:.4f} eV^2")
-print(f"momentum variance rise, cutoff 40 to 80 eV = "
-      f"{momentum_growth:.5f} eV")
-print(f"(gamma/pi) ln 2 = {gamma / np.pi * np.log(2):.5f} eV")
+print(f"momentum variance rise, cutoff 40 to 80 eV = {low_growth:.5f} eV")
+print(f"momentum variance rise, cutoff {log_cutoffs[0]:.0f} to "
+      f"{log_cutoffs[1]:.0f} eV = {high_growth:.5f} eV")
+print(f"large-cutoff law (gamma/pi) ln 2 = {log_law:.5f} eV")
 for w in (1.0, 1.6, 2.0, 2.4, 3.0):
     print(f"300 K, w = {w:.1f} eV: noise ratio R = "
```

After the repair:

```
mode energy Omega = 2.000 eV
damping gamma = 0.200 eV
coupling g = 0.100 eV
temperature = 300 K, kT = 0.025852 eV
kappa^2 = 0.04000 eV^3
counter-term g^2/Omega = 0.005000 eV
Lindblad frequency zeta = 1.997498 eV
Lindblad coupling g_L = 0.100063 eV
energy decay time 1/gamma = 3.2911 fs
inverse map: kappa^2 = 0.040000 eV^3
inverse map: Omega = 2.000000 eV
inverse map: max |J_R/(gamma w)-1| = 4.0e-15
cutoff 40 eV, kT 1 eV: C error/C(0) = 0.01175
cutoff 80 eV, kT 1 eV: C error/C(0) = 0.00587
no residual counter-term, cutoff 40 eV: lowest stiffness = -0.9055 eV^2
momentum variance rise, cutoff 40 to 80 eV = 0.04147 eV
momentum variance rise, cutoff 1280 to 2560 eV = 0.04402 eV
large-cutoff law (gamma/pi) ln 2 = 0.04413 eV
300 K, w = 1.0 eV: noise ratio R = 1.251565, n_eff = 0.125783
300 K, w = 1.6 eV: noise ratio R = 1.026284, n_eff = 0.013142
300 K, w = 2.0 eV: noise ratio R = 1.001252, n_eff = 0.000626
300 K, w = 2.4 eV: noise ratio R = 1.017940, n_eff = 0.008970
300 K, w = 3.0 eV: noise ratio R = 1.084690, n_eff = 0.042345
(gamma/(4 Omega))^2 = 0.000625
true thermal n(Omega) at 300 K = 2.52e-34
true dephasing rate, s=sigma_z = 5.1704e-05 eV
Lindblad dephasing rate = 1.0013e-03 eV
dephasing ratio = 19.365
emitter energy = 1.6 eV, weak coupling = 0.002 eV
Lindblad steady excited population = 0.012806
population from n_eff = 0.012805
thermal population at vanishing coupling = 1.32e-27
gamma/Omega = 0.20: worst C error/C(0), three temperatures = 0.08236
gamma/Omega = 0.10: worst C error/C(0), three temperatures = 0.04439
gamma/Omega = 0.05: worst C error/C(0), three temperatures = 0.02306
scaling eps = 0.100: matter quanta error = 0.01429, max quanta = 0.14107
scaling eps = 0.050: matter quanta error = 0.00660, max quanta = 0.14214
scaling eps = 0.025: matter quanta error = 0.00315, max quanta = 0.14467
all assertions hold
```
